# Apparent nucleation delay of a film grown from random hemispheres: verification in Python

```python
"""
Result under test: hemispheres of common radius r, started together at random
points of density n on a plane, form a film of mean thickness h(r). The tangent
to h at large r meets h = 0 at r0 = r - h/h', approximately 1/(pi n r).

Symbols: r = hemisphere radius = thickness of a planar film after equal cycles,
n = nuclei per area, x = r sqrt(pi n), D = Dawson's function,
lag = r - h, d = lateral distance to the nearest nucleus.
Lengths are in nm and densities in nm^-2 inside the program.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import dawsn

density_cm2 = 1.0e12
density = density_cm2 * 1e-14
growth_per_cycle = 0.05
radius = 20.0


def thickness(r, n=density):
    k = np.sqrt(np.pi * n)
    return r - dawsn(k * r) / k


def slope(r, n=density):
    x = r * np.sqrt(np.pi * n)
    return 2 * x * dawsn(x)


def delay(r, n=density):
    return r - thickness(r, n) / slope(r, n)


def simple_delay(r, n=density):
    return 1 / (np.pi * n * r)


def thickness_from_coverage(r, n=density):
    """Integrate the filled fraction over height."""
    return quad(lambda z: -np.expm1(-np.pi * n * (r * r - z * z)),
                0, r, epsabs=1e-13, epsrel=1e-12, limit=200)[0]


def numerical_tangent_delay(curve, r, step):
    gradient = (curve(r + step) - curve(r - step)) / (2 * step)
    return r - curve(r) / gradient


# Thickness, slope and delay against the coverage integral.
for r in (2.0, 8.0, 20.0, 40.0):
    assert abs(thickness(r) - thickness_from_coverage(r)) < 1e-8
    step = 1e-3 * r
    gradient = (thickness_from_coverage(r + step)
                - thickness_from_coverage(r - step)) / (2 * step)
    assert abs(gradient - slope(r)) < 1e-5
    found = numerical_tangent_delay(thickness_from_coverage, r, step)
    assert abs(found - delay(r)) < 1e-4 * r

# Slope against the area of the inclined film surface.
# The substitution d = r sin(angle) removes the edge singularity.
for r in (4.0, 10.0, 20.0):
    area = quad(lambda t: 2 * np.pi * density * r * r * np.sin(t)
                * np.exp(-np.pi * density * (r * np.sin(t))**2),
                0, np.pi / 2, epsabs=1e-12)[0]
    assert abs(area - slope(r)) < 1e-8

# Leading law and first correction from a high-precision coverage integral.
mp.mp.dps = 30


def scaled_thickness(x):
    return x - mp.quad(lambda z: mp.exp(z * z - x * x),
                       [0, x / 2, 3 * x / 4, x - 1, x])


x_large = mp.mpf(20)
x_step = mp.mpf("1e-5")
scaled_slope = (scaled_thickness(x_large + x_step)
                - scaled_thickness(x_large - x_step)) / (2 * x_step)
scaled_delay = x_large - scaled_thickness(x_large) / scaled_slope
correction = float((scaled_delay * x_large - 1) * x_large**2)
assert abs(float(scaled_delay * x_large) - 1) < 0.002
assert abs(correction - 0.5) < 0.005
scaled_lag = x_large - scaled_thickness(x_large)
assert abs(float(scaled_delay / scaled_lag) - 2) < 0.01

# Isolated islands.
small = 0.1
assert abs(thickness_from_coverage(small)
           / (2 * np.pi * density * small**3 / 3) - 1) < 1e-3
assert abs(numerical_tangent_delay(thickness_from_coverage, small, 1e-4)
           / (2 * small / 3) - 1) < 1e-3

# The greatest delay and the greatest growth rate occur together.
fastest = minimize_scalar(lambda r: -slope(r), bounds=(3, 20),
                          method="bounded", options={"xatol": 1e-8}).x
latest = minimize_scalar(lambda r: -delay(r), bounds=(3, 20),
                         method="bounded", options={"xatol": 1e-8}).x
assert abs(fastest - latest) < 1e-3 * fastest


# Straight line through two points of the thickness curve.
def chord_delay(r1, r2, curve):
    h1, h2 = curve(r1), curve(r2)
    return r1 - h1 * (r2 - r1) / (h2 - h1)


def simple_chord(r1, r2):
    return (1 / r1 + 1 / r2) / (2 * np.pi * density)


assert abs(chord_delay(60.0, 100.0, thickness_from_coverage)
           / simple_chord(60.0, 100.0) - 1) < 0.01

# Square lattice: average the actual surface height over one cell.
spacing = 1 / np.sqrt(density)
axis = ((np.arange(400) + 0.5) / 400 - 0.5) * spacing
lattice_d2 = axis[:, None]**2 + axis[None, :]**2


def lattice_thickness(r):
    return np.mean(np.sqrt(np.maximum(r * r - lattice_d2, 0)))


far_lattice = numerical_tangent_delay(lattice_thickness, 200.0, 0.5)
assert abs(far_lattice * 6 * density * 200.0 - 1) < 0.005
lattice_delay = numerical_tangent_delay(lattice_thickness, radius, 0.05)


# Simulation of random hemispheres, with optional spread of starting times.
def simulate(start_spread, seed, runs=200, box=200.0, points=400):
    rng = np.random.default_rng(seed)
    step = 0.5
    heights = np.empty((runs, 3))
    for run in range(runs):
        count = rng.poisson(density * box * box)
        centres = rng.random((count, 2)) * box
        starts = rng.random(count) * start_spread
        probes = rng.random((points, 2)) * box
        d2 = np.zeros((points, count))
        for side in range(2):
            gap = np.abs(probes[:, side, None] - centres[None, :, side])
            gap = np.minimum(gap, box - gap)
            d2 += gap * gap
        for j, r in enumerate((radius - step, radius, radius + step)):
            top = np.max((r - starts)**2 - d2, axis=1)
            heights[run, j] = np.mean(np.sqrt(np.maximum(top, 0)))

    def intercept(h):
        return radius - h[..., 1] * 2 * step / (h[..., 2] - h[..., 0])

    error = np.std(intercept(heights), ddof=1) / np.sqrt(runs)
    return intercept(heights.mean(axis=0)), error


sim_delay, sim_error = simulate(0.0, 17)
assert sim_error < 0.03 * sim_delay
assert abs(sim_delay - delay(radius)) < 4 * sim_error


# Mean thickness for a population of unequal hemisphere radii.
def mixed_thickness(radii):
    highest = np.max(radii)
    z = (np.arange(2000) + 0.5) * highest / 2000
    excess = np.maximum(radii[None, :]**2 - z[:, None]**2, 0).mean(axis=1)
    return highest * np.mean(-np.expm1(-np.pi * density * excess))


assert abs(mixed_thickness(np.array([radius])) - thickness(radius)) < 1e-4
fractions = (np.arange(400) + 0.5) / 400
start_spread = 20 * growth_per_cycle
staggered_delay = numerical_tangent_delay(
    lambda r: mixed_thickness(r - start_spread * fractions), radius, 0.1)
sim_staggered, sim_staggered_error = simulate(start_spread, 29)
assert sim_staggered_error < 0.03 * sim_staggered
assert abs(sim_staggered - staggered_delay) < 4 * sim_staggered_error

rate_spread = 0.05


def unequal_rate_thickness(r):
    return mixed_thickness(r * (1 + rate_spread * (2 * fractions - 1)))


rate_delay = numerical_tangent_delay(unequal_rate_thickness, radius, 0.1)
rate_slope = (unequal_rate_thickness(radius + 0.1)
              - unequal_rate_thickness(radius - 0.1)) / 0.2

seed_radius = 0.5
seed_delay = numerical_tangent_delay(
    lambda grown: thickness(grown + seed_radius), radius, 0.01)
lattice_constant = 0.35
layer_step = lattice_constant / np.sqrt(3)
inferred_density = 1e14 / (np.pi * radius * delay(radius))

print(f"Input nucleus density: {density_cm2:.1e} cm^-2")
print(f"Input planar growth per cycle: {growth_per_cycle:.2f} nm")
print(f"Input radius at tangency: {radius:.1f} nm")
print(f"Cycles at tangency: {radius / growth_per_cycle:.0f}")
print(f"pi n r^2: {np.pi * density * radius**2:.3f} (no unit)")
print(f"x = r sqrt(pi n): {radius * np.sqrt(np.pi * density):.4f} (no unit)")
print(f"Dawson function D(x): "
      f"{dawsn(radius * np.sqrt(np.pi * density)):.5f} (no unit)")
print(f"Bare substrate fraction: "
      f"{np.exp(-np.pi * density * radius**2):.2e} (no unit)")
print(f"Mean thickness h: {thickness(radius):.4f} nm")
print(f"Vertical lag r-h: {radius - thickness(radius):.4f} nm")
print(f"Simple lag 1/(2 pi n r): {simple_delay(radius) / 2:.4f} nm")
print(f"Slope h': {slope(radius):.5f} (no unit)")
print(f"Exact-model tangent delay: {delay(radius):.4f} nm")
print(f"Simple delay 1/(pi n r): {simple_delay(radius):.4f} nm")
print(f"Simple delay error: "
      f"{100 * (simple_delay(radius) / delay(radius) - 1):.2f} percent")
print(f"Exact-model delay in cycles: {delay(radius) / growth_per_cycle:.1f}")
print(f"Density inferred by simple law: {inferred_density:.3e} cm^-2")
print(f"Simulated delay: {sim_delay:.3f} nm")
print(f"Simulation standard error: {sim_error:.3f} nm")
print(f"First correction coefficient at x=20: {correction:.4f} (no unit)")
for r in (10.0, 40.0, 80.0):
    print(f"At r={r:.0f} nm, exact-model delay: {delay(r):.4f} nm")
    print(f"At r={r:.0f} nm, simple delay: {simple_delay(r):.4f} nm")
print(f"Radius of greatest slope and delay: {fastest:.3f} nm")
print(f"Greatest slope: {slope(fastest):.4f} (no unit)")
print(f"Greatest tangent delay: {delay(latest):.3f} nm")
print(f"Chord 15 to 25 nm, exact-model delay: "
      f"{chord_delay(15.0, 25.0, thickness):.4f} nm")
print(f"Chord 15 to 25 nm, simple delay: {simple_chord(15.0, 25.0):.4f} nm")
print(f"Square-lattice delay: {lattice_delay:.4f} nm")
print(f"Square-lattice simple delay: {1 / (6 * density * radius):.4f} nm")
print(f"Input spread of starts: {start_spread:.2f} nm planar growth")
print(f"Delay with spread starts: {staggered_delay:.3f} nm")
print(f"Simulated delay with spread starts: {sim_staggered:.3f} nm")
print(f"Standard error with spread starts: {sim_staggered_error:.3f} nm")
print(f"Input seed radius: {seed_radius:.2f} nm")
print(f"Delay with finite seeds: {seed_delay:.3f} nm")
print(f"Delay with half the nuclei: {delay(radius, density / 2):.3f} nm")
print(f"Input grain rate spread: +/-{100 * rate_spread:.0f} percent")
print(f"Estimated delay with rate spread: {rate_delay:.3f} nm")
print(f"Estimated slope with rate spread: {rate_slope:.4f} (no unit)")
print(f"Input rough Ni lattice constant: {lattice_constant:.2f} nm")
print(f"Ni (111) layer step: {layer_step:.3f} nm")
print("tests ok")
```

Output:

```
Input nucleus density: 1.0e+12 cm^-2
Input planar growth per cycle: 0.05 nm
Input radius at tangency: 20.0 nm
Cycles at tangency: 400
pi n r^2: 12.566 (no unit)
x = r sqrt(pi n): 3.5449 (no unit)
Dawson function D(x): 0.14753 (no unit)
Bare substrate fraction: 3.49e-06 (no unit)
Mean thickness h: 19.1677 nm
Vertical lag r-h: 0.8323 nm
Simple lag 1/(2 pi n r): 0.7958 nm
Slope h': 1.04594 (no unit)
Exact-model tangent delay: 1.6742 nm
Simple delay 1/(pi n r): 1.5915 nm
Simple delay error: -4.94 percent
Exact-model delay in cycles: 33.5
Density inferred by simple law: 9.506e+11 cm^-2
Simulated delay: 1.693 nm
Simulation standard error: 0.011 nm
First correction coefficient at x=20: 0.5032 (no unit)
At r=10 nm, exact-model delay: 3.6158 nm
At r=10 nm, simple delay: 3.1831 nm
At r=40 nm, exact-model delay: 0.8041 nm
At r=40 nm, simple delay: 0.7958 nm
At r=80 nm, exact-model delay: 0.3989 nm
At r=80 nm, simple delay: 0.3979 nm
Radius of greatest slope and delay: 8.474 nm
Greatest slope: 1.2847 (no unit)
Greatest tangent delay: 3.756 nm
Chord 15 to 25 nm, exact-model delay: 1.8348 nm
Chord 15 to 25 nm, simple delay: 1.6977 nm
Square-lattice delay: 0.8407 nm
Square-lattice simple delay: 0.8333 nm
Input spread of starts: 1.00 nm planar growth
Delay with spread starts: 2.211 nm
Simulated delay with spread starts: 2.186 nm
Standard error with spread starts: 0.011 nm
Input seed radius: 0.50 nm
Delay with finite seeds: 1.128 nm
Delay with half the nuclei: 3.647 nm
Input grain rate spread: +/-5 percent
Estimated delay with rate spread: 1.886 nm
Estimated slope with rate spread: 1.0679 (no unit)
Input rough Ni lattice constant: 0.35 nm
Ni (111) layer step: 0.202 nm
tests ok
```
